# Why zincblende (111) slabs cannot be stoichiometric with equivalent faces

**The argument under review.** The calculation concerns slabs of a zincblende compound AB cut along (111). The argument runs: "A slab has two defects that can be cured by its thickness. If the composition is wrong, one more layer restores it. If the two faces differ, one more layer makes them alike. We therefore add layers until the slab is stoichiometric and has equivalent faces, and half of its excess energy is then the energy of one face."

The first cure works. The second does not, and the last sentence fails with it. The points below show where the argument breaks, which surfaces it does describe, and what the failure costs in a polar material.

## 1. What one more layer does

Put A atoms on the sites of a face-centred cubic lattice with cubic edge $a$, and B atoms at the displacement $\frac a4(1,1,1)$ from them. Measure heights along the unit normal $(1,1,1)/\sqrt3$. A primitive lattice vector such as $\frac a2(0,1,1)$ climbs by $a/\sqrt3$, and the displacement from A to B climbs by $\sqrt3a/4$. With the unit $u=a/(4\sqrt3)$ these heights are $4u$ and $3u$. Hence

$$h_A/u=0,4,8,\ldots,\qquad h_B/u=3,7,11,\ldots$$

The species alternate, and so do the spacings: $3u$ from an A layer up to the next B layer, then $u$ from B up to A.

The bonds tell the same story. An A atom has neighbours at $\frac a4(1,1,1)$, $\frac a4(1,-1,-1)$, $\frac a4(-1,1,-1)$ and $\frac a4(-1,-1,1)$. Their heights are $+3u,-u,-u,-u$: one bond goes up and three go down. For a B atom all signs are reversed.

Now take $N$ consecutive complete layers. I call the faces equivalent if an isometry maps the slab onto itself and exchanges them. Such an operation reverses the order of the layers, so layer $j$ goes to layer $N+1-j$. Two conditions follow.

- Layers $j$ and $N+1-j$ must hold the same species. Since species alternate, $j$ and $N+1-j$ must have the same parity. Their sum $N+1$ is then even, so $N$ is odd.
- The spacing above layer $j$ must equal that above layer $N-j$, for $j=1,\ldots,N-1$. Since spacings alternate, $j$ and $N-j$ have the same parity. Their sum $N$ is then even.

For $N\ge2$ there is at least one spacing, both conditions apply, and they contradict each other. A single layer escapes because it has no spacing, but it is not stoichiometric.

So the faces are inequivalent at every thickness $N\ge2$, whatever the composition. An odd slab ending in A on both sides looks like a success if one checks only the chemical species. In a seven-layer example, however, the bottom A atoms have three broken bonds each and the top ones have one. An exhaustive search over face-exchanging isometries, for $N=2$ to 12 and both starting species, found none in 22 slabs; 12 of the slabs were stoichiometric.

## 2. Could a rearranged surface rescue the argument?

The parity proof treats bulk-terminated slabs. One might reply that atoms at the faces can be moved, removed or added. The reply fails as long as the interior remains one undistorted crystal, thick enough for an exchanging isometry to carry some fully bonded interior A atom to another.

The linear part of that isometry must permute the four bond vectors listed above. There are $4!=24$ permutations, and each fixes at most one linear map. Permuting the coordinates in 6 ways and changing an even number of signs in 4 ways gives 24 distinct maps, all of which permute the bonds. These are therefore all the allowed maps.

Every one of them leaves the product $xyz$ unchanged, because reordering does not alter a product and the sign changes come in pairs. Apply this to a normal $(h,k,l)$. Exchanging the faces requires $(h,k,l)\to(-h,-k,-l)$, which changes $hkl$ into $-hkl$. This is possible only if

$$hkl=0 .$$

Conversely, if one index vanishes, say $l=0$, changing the signs of the first two coordinates is allowed and reverses the normal. The rule was confirmed by enumeration for the 342 nonzero normals with indices from $-3$ to 3. For (111) the product is 1, so no treatment of the faces can make them equivalent.

The single-crystal condition matters. Consider the layers A–B–B–A with spacings $u,3u,u$, arranged laterally so that inversion through the middle of the B–B bond maps the slab to itself. It has equal numbers of A and B and equivalent faces. The price is an internal wall of B–B bonds, whose energy enters the slab energy. It is not a zincblende slab with more layers.

## 3. Where the argument does work

On **zincblende (110)**, both the smallest lattice step and the displacement from A to B climb by $a/(2\sqrt2)$. Each layer thus contains A and B in equal numbers, and every slab is stoichiometric. A half-turn about $[001]$ through an A atom reverses $[110]$; a lattice translation then brings the turned slab back onto its original layers. Both demands hold for every $N$.

On **zincblende (001)**, A and B layers alternate at the equal spacing $a/4$. Even $N$ gives the right composition but different end species. For odd $N$, the operation $(x,y,z)\to(y,-x,-z)$ about an atom of the middle layer exchanges the faces, but the composition is wrong. Complete layers meet each demand separately and never both. The condition $hkl=0$ is therefore necessary for meeting both, but with complete layers it is not sufficient. Partial layers change this on (001). Take an odd slab and remove half of each outer layer, choosing the remaining atoms so that a half-turn about $[100]$ through an atom of the middle layer exchanges them. This slab is stoichiometric and has equivalent faces.

On **diamond (111)**, the spacings are those of Section 1, but all atoms are alike. Only the spacing condition remains, and inversion through the centre of a bond between the two middle layers satisfies it for every even $N$. The argument under review would be correct here with "add a layer if $N$ is odd". Carrying it over to zincblende overlooks that two sublattices now have to be matched as well.

## 4. The energy of one face

The final sentence of the argument needs more than a change of wording. Let A1 denote an A face with one broken bond per atom, and so on. The top face can be A1 or B3; the bottom face can be B1 or A3. After subtraction of the bulk energy, and of reservoir energies for any surplus atoms, sufficiently thick slabs supply four sums:

$$\begin{aligned}
\Gamma_1&=\gamma_{B1}+\gamma_{A1}, & \Gamma_2&=\gamma_{A3}+\gamma_{B3},\\
\Gamma_3&=\gamma_{A3}+\gamma_{A1}, & \Gamma_4&=\gamma_{B1}+\gamma_{B3}.
\end{aligned}$$

They obey $\Gamma_1+\Gamma_2=\Gamma_3+\Gamma_4$, so there are three independent sums for four unknowns. The missing information is easy to identify: add a constant $c$ to both top energies and $-c$ to both bottom energies, and no sum changes. A reconstructed face adds one unknown and is again either a top or a bottom face, so the freedom survives. Half of $\Gamma_1$ is the mean of two different face energies and should be reported as such.

## 5. The stoichiometric slab is polar

The remaining difficulty is electrical. Take a III–V compound with filled valence bands. The cation A brings three valence electrons and the anion B five, so the eight electrons fill four bond pairs around each anion. Symmetry places the pairs at equal fractions of the four bond vectors, whose sum is zero. Their centroid is on the anion. For counting dipoles, the anion thus carries $5-8=-3$ charges and the cation $+3$, so $Q=3e$. This does not say that the electron density is that of free ions.

The in-plane cell has two edges of length $a/\sqrt2$ at $120^\circ$, hence an area $S=\sqrt3a^2/4$. Cut the long spacings, so that the slab is built from close B–A pairs with A above. Each pair has the dipole $Qu$ and occupies the volume $4uS$:

$$P_0=\frac{Qu}{4uS}=\frac{Q}{4S},$$

directed from the anion face to the cation face. Cutting the short spacings instead gives pairs with B above A at distance $3u$, hence $-3Q/(4S)$. The two results differ by $Q/S$ because one charged layer has moved from one face to the other.

Bond counting gives the same magnitudes. A cation contributes $3/4$ electron to each bond and an anion $5/4$. To fill the broken anion bonds and empty the broken cation bonds, $3/4$ electron per cell must move to the anion face when one bond is cut. With three cut bonds the number is $9/4$. This filling, which looks favourable locally, is what charges the two faces.

Suppose that no field exists outside the slab. The displacement inside is then also zero, $\varepsilon_0\varepsilon_rF+P_0=0$, and the field has the magnitude

$$|F|=\frac{P_0}{\varepsilon_0\varepsilon_r}.$$

It does not depend on the thickness $t$, so the voltage $|F|t$ grows with every added pair of layers. Adding layers makes this problem worse.

## 6. How charge transfer limits the voltage

Electrons can return from the anion face to the cation face. Let $s$ be the returned charge per area and $V_c$ the cost of the transfer, in volts, without a field. The faces keep the charge densities $\pm(P_0-s)$. The field energy and the transfer cost per area are

$$W(s)=\frac{(P_0-s)^2t}{2\varepsilon_0\varepsilon_r}+sV_c .$$

Setting the derivative to zero gives

$$-\frac{(P_0-s)t}{\varepsilon_0\varepsilon_r}+V_c=0
\quad\Longrightarrow\quad
s=P_0-\frac{\varepsilon_0\varepsilon_rV_c}{t}.$$

The second derivative, $t/(\varepsilon_0\varepsilon_r)$, is positive, so this is a minimum. It applies when $s>0$, that is, when the ideal voltage exceeds $V_c$; below that thickness $s=0$. Above it, the remaining field is $(P_0-s)/(\varepsilon_0\varepsilon_r)=V_c/t$, and the slab voltage stays at $V_c$.

Substituting $s$ into $W$ gives $\varepsilon_0\varepsilon_rV_c^2/(2t)$ from the field and $P_0V_c-\varepsilon_0\varepsilon_rV_c^2/t$ from the transfer:

$$W_{\min}=P_0V_c-\frac{\varepsilon_0\varepsilon_rV_c^2}{2t}.$$

In this model the excess energy therefore converges only as $1/t$. Its limit belongs to faces with partly filled broken bonds.

**Numbers for a GaAs-like slab.** Take 12 bilayers with rough GaAs values: $a=0.565$ nm, $\varepsilon_r=12.9$ and a gap of 1.42 eV. Then $S=\sqrt3(0.565)^2/4=0.1382$ nm², the bilayer period is $a/\sqrt3=0.3262$ nm, and $t=12\times0.3262=3.91$ nm. The polarization is

$$P_0=\frac{0.75\,e}{0.1382\ \text{nm}^2}=5.43\ e/\text{nm}^2=86.9\ \mu\text{C/cm}^2 .$$

The ideal field is 76 MV/cm. It would produce 2.48 V per bilayer and 29.8 V across the slab. One bilayer already exceeds the gap, although a bulk dielectric constant is a crude tool at that scale.

With $V_c=1.42$ V, the remaining field is $1.42/3.914=0.363$ V/nm, or 3.6 MV/cm. The returned charge is

$$0.75\left(1-\frac{1.42}{29.8}\right)=0.71\ \text{electron per cell}.$$

Nearly all of the polar charge is cancelled because the permitted voltage is small beside the ideal one.

## 7. How far the numbers can be trusted

The ideal field is about 190 times a rough bulk breakdown field of 0.4 MV/cm, and the remaining field is still 9 times that value. The second ratio does not prove an avalanche, since the whole slab then drops only one gap.

Tunnelling can be estimated from a symmetric two-band model. With energy $\epsilon$ measured from midgap and reduced mass $m_r$, the decay constant inside the gap obeys

$$\hbar^2\kappa^2=\frac{4m_r}{E_g}\left(\frac{E_g^2}{4}-\epsilon^2\right),\qquad \epsilon=e|F|y .$$

The integral of the square root over $\epsilon$ is half the area of a circle of radius $E_g/2$, namely $\pi E_g^2/8$. Hence

$$2\int\kappa\,dy=\frac{4\sqrt{m_r}}{\hbar\sqrt{E_g}\,e|F|}\,\frac{\pi E_g^2}{8}
=\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2\hbar e|F|}.$$

For electron and light-hole masses of 0.067 and 0.08 free-electron masses, this exponent is 0.24 in the ideal field and 5.1 in the remaining field. The first value suggests that there is hardly a barrier, but it is only indicative: the barrier would be 0.19 nm wide, shorter than a bond, and a band model is not reliable on that scale. The second gives a transmission of about 0.006 per attempt.

The choice of $V_c$ matters more. Surface states could lower it; half the gap gives 0.73 electron per cell. If the carriers were instead confined in parabolic bands between hard walls, the lowest electron level would lie 2.09 eV and the lowest heavy-hole level 0.88 eV from the band edge at the face, for a hole mass of 0.9 along $[111]$. The limit would become $1.42+2.09+0.88=4.39$ V, the remaining field 11 MV/cm and the transfer 0.64 electron per cell. Using the $[001]$ hole mass of 0.35 would move the limit to 5.03 V. Both limits are overestimates: an electron level 2 eV above the band edge is outside the parabolic range and above the L and X valleys of GaAs, whose heavier masses give lower levels. The remaining field is thus uncertain by a factor of several, while the transferred charge differs from its gap-limited value by at most 13% in these cases. All these values place the returned charges a distance $t=4nu$ apart, with $n=12$ bilayers. On the outer atomic planes, $(4n-3)u$ apart, the gap-limited value would be 0.76 instead of 0.71.

Degeneracy shows where the confined-band picture ends. For a two-dimensional parabolic band, the Fermi energy is $\pi\hbar^2n/m$. Placing all 0.71 electron per cell in the conduction band would give 18.5 eV, far outside the range of that band model. The transfer estimate thus presupposes other states for the charge, such as partly filled broken bonds. By comparison, the thermal energy at 300 K is 0.026 eV. Replacing the static dielectric constant by the electronic value 10.9 raises the ideal voltage per bilayer from 2.48 to 2.94 V.

Real GaAs (111) surfaces break the assumption of an unreconstructed face. On the Ga face, a 2×2 arrangement with one missing Ga atom per cell is well established. The 76 MV/cm is therefore a measure of instability, not a field to be expected in a sample.

## 8. What can be repaired

Remove one quarter of the outer cations and one quarter of the outer anions from a slab of $n$ bilayers. Set the bottom anion layer at height zero, so the top cation layer is at $(4n-3)u$. Per original surface cell the dipole becomes

$$p=nQu-\frac Q4(4n-3)u=\frac34Qu .$$

The missing bottom anions contribute nothing because their height is zero. The terms in $n$ cancel, leaving a fixed dipole of 0.184 $e$ nm per cell. The voltage no longer grows, and the composition is still stoichiometric.

The electron count also closes. In a 2×2 cell of the cation face, three remaining cations supply $3\times\frac34$ electrons, and the three anions exposed by the vacancy supply $3\times\frac54$. The total of 6 fills the three broken anion bonds and leaves the cation bonds empty. On the anion face, three remaining anions and three exposed cations give the same total. Whether a gap actually opens depends on the level energies, which counting does not supply. The anion vacancies are a counting construction, not a claim about the structure observed on the As face of GaAs.

One face now has cation vacancies and the other anion vacancies. The repair removes the growing voltage but, as Section 2 requires, not the inequivalence. The manuscript should therefore describe two faces, state how each is compensated, and give their energy as a sum. As Section 4 showed, the energies of such slabs do not determine the individual values.

## Numbers as computed

```
Slabs of 2 to 12 layers, both starting layers:
 (111): slabs 22, equivalent faces 0, stoichiometric 12, both 0
 (001): slabs 22, equivalent faces 10, stoichiometric 12, both 0
 (110): slabs 22, equivalent faces 22, stoichiometric 22, both 22
 diamond (111): equivalent faces 12 (all even N)
 A-B-B-A wall slab: both = True
Point operations 24; normals tested 342
(111) face energies: unknown 4, independent sums 3
(110) face energies: unknown 1, independent sums 1
7-layer A-ended slab, broken bonds: bottom 3, top 1
Rough GaAs inputs:
 a 0.565 nm; eps_r 12.9; eps_inf 10.9; gap 1.42 eV
 T 300 K; breakdown field 0.4 MV/cm
 masses/m0: electron 0.067, light hole 0.08
 heavy hole/m0: [111] 0.9, [001] 0.35
 bilayers 12; ionic charge Q 3 e
Spacings: short 0.0816, long 0.2447 nm
Cell area 0.1382 nm2; period 0.3262 nm; t 3.914 nm
Charge for long cut 0.75, short cut 2.25 e/cell
Polarization P0 86.9 uC/cm2 = 5.426 e/nm2
Unscreened voltage per bilayer 32.03 V
Ideal screened field 76.1 MV/cm
Ideal screened voltage per bilayer 2.48 V
Ideal screened voltage of whole slab 29.8 V
Transferred charge at gap limit 0.714 e/cell
Residual field at gap limit 3.63 MV/cm
Vacancy slab: constant dipole 0.1835 e nm/cell
Vacancy 2x2 electrons: cation face 6, anion 6
Neglected effects:
 field/breakdown: ideal 190, residual 9.1
 tunnelling exponent: ideal 0.24, residual 5.07
 tunnelling probability at residual field 0.0063
 voltage per bilayer with eps_inf 2.94 V
 confinement: electron 2.09, [111] heavy hole 0.88 eV
 confined voltage limit: [111] mass 4.39, [001] mass 5.03 V
 residual field at confined limit 11.2 MV/cm
 transfer at half-gap limit 0.732 e/cell
 transfer at confined limit 0.639 e/cell
 conduction-band Fermi energy if all there 18.5 eV
 thermal energy 0.0259 eV
```
